# Relativistic enhancement of Bohr straggling by close collisions of fast ions: a numerical check

```python
"""Relativistic enhancement of Bohr energy-loss straggling.

Result under test, for a heavy point ion of charge z*e and speed beta*c,
in first Born order (accurate for z*alpha << 1):
    variance = 4 pi z^2 k^2 n_e x * (1 - beta^2/2)/(1 - beta^2)
k = e^2/(4 pi eps0), n_e = electron density, x = layer thickness.
T is the energy given to one free electron initially at rest, and
T_max = 2 m c^2 beta^2 gamma^2 is its largest value for a heavy ion.
Energies are in eV and lengths in nm unless a name says otherwise.
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad, solve_ivp
from scipy.linalg import expm

mc2 = sc.m_e * sc.c**2 / sc.e
proton_mc2 = sc.m_p * sc.c**2 / sc.e
k_coul = sc.e / (4 * np.pi * sc.epsilon_0) * 1e9
hbar_c = sc.hbar * sc.c / sc.e * 1e9
rydberg = sc.Rydberg * sc.h * sc.c / sc.e


def enhancement(beta2):
    return (1 - beta2 / 2) / (1 - beta2)


# Classical baseline: trajectories in units m = v = z*k = 1.
def classical_transfer_fraction(b):
    start = 2000.0
    distance = np.hypot(start, b)
    speed = np.sqrt(1 + 2 / distance)

    def motion(t, y):
        r3 = np.hypot(y[0], y[1])**3
        return [y[2], y[3], -y[0] / r3, -y[1] / r3]

    sol = solve_ivp(motion, (0, 2 * start), [-start, b, speed, 0],
                    method="DOP853", rtol=1e-9, atol=1e-10)
    vx, vy = sol.y[2:, -1]
    return (1 - vx / np.hypot(vx, vy)) / 2


nodes, weights = np.polynomial.legendre.leggauss(6)
s_nodes, s_weights = (nodes + 1) / 2, weights / 2
classical_integral = 0.0
for s, w in zip(s_nodes, s_weights):
    b_squared = s / (1 - s)
    fraction = classical_transfer_fraction(np.sqrt(b_squared))
    assert abs(fraction * (1 + b_squared) - 1) < 0.01
    classical_integral += w * fraction**2 / (1 - s)**2
# Finite starting distance limits the agreement.
classical_ratio = classical_integral
assert abs(classical_ratio - 1) < 0.01

# Fourier transform of 1/r as the weak-screening limit.
q_test, screening = 1.3, 0.02
radial = quad(lambda r: np.exp(-screening * r), 0, np.inf,
              weight="sin", wvar=q_test, limlst=200)[0]
transform = 4 * np.pi * radial / q_test
assert abs(transform / (4 * np.pi / q_test**2) - 1) < 1e-3

# Dirac matrices for explicit positive-energy spinors.
sigma_x = np.array([[0, 1], [1, 0]], complex)
sigma_z = np.diag([1, -1]).astype(complex)
alpha_x = np.kron(sigma_x, sigma_x)
alpha_z = np.kron(sigma_x, sigma_z)
mass_matrix = np.kron(sigma_z, np.eye(2))


def positive_spinors(beta, cosine):
    sine = np.sqrt(1 - cosine**2)
    h = beta * (cosine * alpha_z + sine * alpha_x)
    h = h + np.sqrt(1 - beta**2) * mass_matrix
    return np.linalg.eigh(h)[1][:, 2:]


def spin_average(beta, cosine):
    before = positive_spinors(beta, 1.0)
    after = positive_spinors(beta, cosine)
    return np.sum(abs(after.conj().T @ before)**2) / 2


def boosted_transfer(beta, cosine):
    gamma = 1 / np.sqrt(1 - beta**2)
    energy = gamma * mc2
    momentum_c = -gamma * beta * mc2 * cosine
    return gamma * (energy + beta * momentum_c) - mc2


def second_moment(beta):
    """Integral of T^2 over the Born cross section, z = 1, in eV^2 nm^2."""
    gamma = 1 / np.sqrt(1 - beta**2)
    total = 0.0
    for c, w in zip(*np.polynomial.legendre.leggauss(12)):
        dp_c_squared = 2 * (gamma * beta * mc2)**2 * (1 - c)
        potential = 4 * np.pi * k_coul * hbar_c**2 / dp_c_squared
        amplitude = gamma * mc2 * potential / (2 * np.pi * hbar_c**2)
        cross_section = amplitude**2 * spin_average(beta, c)
        total += 2 * np.pi * w * boosted_transfer(beta, c)**2 * cross_section
    return total


bohr_moment = 4 * np.pi * k_coul**2
for b2 in (0.01, 0.2, 0.5, 0.9):
    for c in (-0.8, 0.1, 0.7):
        half_sine2 = (1 - c) / 2
        assert abs(spin_average(np.sqrt(b2), c) - 1 + b2 * half_sine2) < 1e-11
        t_formula = 2 * mc2 * b2 / (1 - b2) * half_sine2
        assert abs(boosted_transfer(np.sqrt(b2), c) / t_formula - 1) < 1e-9
    ratio = second_moment(np.sqrt(b2)) / bohr_moment
    assert abs(ratio / enhancement(b2) - 1) < 1e-8

# Worked example: proton through a molybdenum foil.
beta2 = 0.5
beta = np.sqrt(beta2)
gamma = 1 / np.sqrt(1 - beta2)
Z, molar_mass, density = 42, 95.95, 10.2
thickness_nm = 1e6
n_atoms_cm3 = density * sc.N_A / molar_mass
n_e = Z * n_atoms_cm3 * 1e-21
t_max = 2 * mc2 * beta2 * gamma**2
xi = 2 * np.pi * k_coul**2 * n_e * thickness_nm / (mc2 * beta2)
variance_bohr = bohr_moment * n_e * thickness_nm
numerical_ratio = second_moment(beta) / bohr_moment
variance_rel = variance_bohr * enhancement(beta2)
kinetic = (gamma - 1) * proton_mc2
third_cumulant = xi * t_max**2 * (0.5 - beta2 / 3)
skewness = third_cumulant / variance_rel**1.5
assert abs(enhancement(beta2) - 1.5) < 1e-12

# Poisson collisions, simulated above a small transfer cutoff.
rng = np.random.default_rng(17)
histories, cutoff = 200000, 0.01
kappa = xi / t_max
counts = rng.poisson(kappa * (1 / cutoff - 1), histories)
owner = np.repeat(np.arange(histories), counts)
t = cutoff / (1 - rng.random(len(owner)) * (1 - cutoff))
accepted = rng.random(len(t)) < 1 - beta2 * t
losses = np.bincount(owner[accepted], weights=t[accepted], minlength=histories)
expected_var = kappa * ((1 - cutoff) - beta2 * (1 - cutoff**2) / 2)
expected_third = kappa * ((1 - cutoff**2) / 2 - beta2 * (1 - cutoff**3) / 3)
mc_var_ratio = np.var(losses) / expected_var
mc_third_ratio = np.mean((losses - losses.mean())**3) / expected_third
# Tolerances are about five and six statistical standard errors.
assert abs(mc_var_ratio - 1) < 0.025
assert abs(mc_third_ratio - 1) < 0.08

# Second-moment sum rule, tested on a three-dimensional oscillator.
size, q = 80, 1.7
lower = np.diag(np.sqrt(np.arange(1, size)), 1)
position = (lower + lower.T) / np.sqrt(2)
probability = abs(expm(1j * q * position)[:, 0])**2
energy2 = np.sum(np.arange(size)**2 * probability)
recoil, orbital_kinetic = q**2 / 2, 0.75
sum_rule = recoil**2 + 4 * recoil * orbital_kinetic / 3
assert abs(energy2 / sum_rule - 1) < 1e-9

# Rough binding correction from unscreened hydrogenic shells.
binding_sum = 0.0
orbital_sum = 0.0
for shell, occupation in zip((1, 2, 3, 4), (2, 8, 18, 14)):
    shell_energy = Z**2 * rydberg / shell**2
    q_min = shell_energy**2 / (2 * mc2 * beta2)
    orbital_sum += occupation * shell_energy
    binding_sum += occupation * shell_energy * np.log(t_max / q_min)
binding_relative = 4 * binding_sum / (3 * Z * t_max * (1 - beta2 / 2))


# Head-on transfer for any target mass, found in the centre-of-mass frame.
def head_on_transfer(target_mc2):
    total_energy = gamma * proton_mc2 + target_mc2
    momentum = gamma * beta * proton_mc2
    v_cm = momentum / total_energy
    transfer = 2 * target_mc2 * v_cm**2 / (1 - v_cm**2)
    target_p = np.sqrt(transfer * (transfer + 2 * target_mc2))
    left_energy = gamma * proton_mc2 - transfer
    left_mass = np.sqrt(left_energy**2 - (momentum - target_p)**2)
    assert abs(left_mass / proton_mc2 - 1) < 1e-9
    return transfer


finite_mass_change = head_on_transfer(mc2) / t_max - 1
nucleus_mc2 = molar_mass * 1e-3 / sc.N_A * sc.c**2 / sc.e
nuclear_relative = (Z * mc2 / nucleus_mc2 * head_on_transfer(nucleus_mc2)
                    / (t_max * (1 - beta2 / 2)))
born_parameter = sc.fine_structure / beta
mean_excitation = 10.0 * Z
mean_loss = 2 * xi * (np.log(t_max / mean_excitation) - beta2)
gamma_exit = gamma - mean_loss / proton_mc2
exit_enhancement = enhancement(1 - 1 / gamma_exit**2)
reaction_area_cm2 = np.pi * (1.2e-13 * (molar_mass**(1 / 3) + 1))**2
reaction_fraction = 1 - np.exp(-n_atoms_cm3 * reaction_area_cm2
                               * thickness_nm * 1e-7)
k_shell = Z**2 * rydberg
low = k_shell / t_max
low_fraction = (low - beta2 * low**2 / 2) / (1 - beta2 / 2)


def enhancement_at_energy(kinetic_ev):
    g = 1 + kinetic_ev / proton_mc2
    return enhancement(1 - 1 / g**2)


print(f"beta squared: {beta2:.3f}")
print(f"gamma: {gamma:.5f}")
print(f"kinematic factor gamma^2: {gamma**2:.4f}")
print(f"spin factor 1-beta^2/2: {1 - beta2 / 2:.4f}")
print(f"enhancement from formula: {enhancement(beta2):.6f}")
print(f"enhancement from Dirac angular integral: {numerical_ratio:.6f}")
print(f"classical trajectory integral / Bohr: {classical_ratio:.5f}")
print(f"Monte Carlo variance / prediction: {mc_var_ratio:.4f}")
print(f"Monte Carlo third moment / prediction: {mc_third_ratio:.4f}")
print(f"k = e^2/(4 pi eps0): {k_coul:.6f} eV nm")
print(f"electron rest energy: {mc2 / 1e3:.3f} keV")
print(f"proton kinetic energy: {kinetic / 1e6:.2f} MeV")
print(f"Mo atomic number: {Z}")
print(f"Mo molar mass: {molar_mass:.2f} g/mol")
print(f"Mo density, rough input: {density:.1f} g/cm3")
print(f"foil thickness: {thickness_nm / 1e6:.2f} mm")
print(f"electron density: {n_e:.1f} nm^-3")
print(f"maximum transfer, heavy ion: {t_max / 1e6:.4f} MeV")
print(f"Bohr variance: {variance_bohr / 1e12:.5f} MeV^2")
print(f"relativistic variance: {variance_rel / 1e12:.5f} MeV^2")
print(f"Bohr standard deviation: {np.sqrt(variance_bohr) / 1e3:.1f} keV")
print(f"relativistic standard deviation: {np.sqrt(variance_rel) / 1e3:.1f} keV")
print(f"standard-deviation ratio: {np.sqrt(enhancement(beta2)):.4f}")
print(f"xi: {xi / 1e6:.4f} MeV")
print(f"xi / maximum transfer: {kappa:.4f}")
print(f"loss-distribution skewness: {skewness:.3f}")
print(f"enhancement for 1 MeV proton: {enhancement_at_energy(1e6):.5f}")
print(f"enhancement for 100 MeV proton: {enhancement_at_energy(1e8):.4f}")
print(f"unscreened K-shell energy: {k_shell / 1e3:.2f} keV")
print(f"free-electron variance below that transfer: {100 * low_fraction:.2f} %")
print(f"hydrogenic kinetic energy per electron: {orbital_sum / Z / 1e3:.2f} keV")
print(f"binding correction, rough overestimate: {100 * binding_relative:+.1f} % of variance")
print(f"finite proton mass: {100 * finite_mass_change:+.3f} % of variance")
print(f"Born parameter z alpha/beta: {born_parameter:.5f}")
print(f"mean excitation energy, rough input: {mean_excitation:.0f} eV")
print(f"mean energy loss, rough: {mean_loss / 1e6:.2f} MeV")
print(f"enhancement at foil exit: {exit_enhancement:.4f}")
print(f"point-nucleus recoil, proton spin neglected (real nuclei: far less): {100 * nuclear_relative:+.2f} % of variance")
print(f"nuclear reaction fraction, rough: {100 * reaction_fraction:.2f} %")
print("PASS")
```

Output:

```
beta squared: 0.500
gamma: 1.41421
kinematic factor gamma^2: 2.0000
spin factor 1-beta^2/2: 0.7500
enhancement from formula: 1.500000
enhancement from Dirac angular integral: 1.500000
classical trajectory integral / Bohr: 0.99900
Monte Carlo variance / prediction: 1.0010
Monte Carlo third moment / prediction: 1.0058
k = e^2/(4 pi eps0): 1.439965 eV nm
electron rest energy: 510.999 keV
proton kinetic energy: 388.65 MeV
Mo atomic number: 42
Mo molar mass: 95.95 g/mol
Mo density, rough input: 10.2 g/cm3
foil thickness: 1.00 mm
electron density: 2688.8 nm^-3
maximum transfer, heavy ion: 1.0220 MeV
Bohr variance: 0.07006 MeV^2
relativistic variance: 0.10509 MeV^2
Bohr standard deviation: 264.7 keV
relativistic standard deviation: 324.2 keV
standard-deviation ratio: 1.2247
xi: 0.1371 MeV
xi / maximum transfer: 0.1342
loss-distribution skewness: 1.401
enhancement for 1 MeV proton: 1.00107
enhancement for 100 MeV proton: 1.1123
unscreened K-shell energy: 24.00 keV
free-electron variance below that transfer: 3.11 %
hydrogenic kinetic energy per electron: 3.93 keV
binding correction, rough overestimate: +6.6 % of variance
finite proton mass: -0.154 % of variance
Born parameter z alpha/beta: 0.01032
mean excitation energy, rough input: 420 eV
mean energy loss, rough: 2.00 MeV
enhancement at foil exit: 1.4970
point-nucleus recoil, proton spin neglected (real nuclei: far less): +0.60 % of variance
nuclear reaction fraction, rough: 0.90 %
PASS
```
